# The area rule for interface-trap conductance in MOS capacitors

A model silicon carbide MOS capacitor contains $1.00\times10^{12}$ interface traps per cm² and eV. The height of its conductance peak, read as if the surface potential were uniform, gives $5.9\times10^{11}$. The area under the same curve, plotted against the natural logarithm of frequency, gives $1.00\times10^{12}$. In this model, which adds the trap branches of all surface patches directly in parallel, fluctuations of the surface potential have lowered the peak by 41 % and left the area unchanged. Yet if the area is cut off at 1 kHz and 1 MHz, it yields $7.9\times10^{11}$. The theorem below gives the full area. Averaging shifted curves explains the lower peak, and Proposition 1 explains the cut-off value.

## Setting and theorem

Small signals vary as $e^{j\omega t}$, and all admittances are per unit area. The trap branch lies in parallel with the semiconductor capacitance $C_s$. This combination is in series with the oxide capacitance $C_{ox}$ and any series resistance. In the theorem those two series elements have been removed, so that $G_p$ is the conductance of the trap branch. The capacitance $C_s$ is lossless and does not enter $G_p$.

A Debye branch with capacitance $C$ and relaxation time $\tau$ has admittance $j\omega C/(1+j\omega\tau)$. It is a capacitor in series with a resistor $R=\tau/C$. A distribution of such branches is described by a non-negative measure $\mu$: the capacitance with relaxation time in $d\tau$ is $d\mu(\tau)$. The measure may contain discrete times, a continuous density, or both.

**Theorem.** Let $\mu\ge0$ be carried by $0<\tau<\infty$ and have finite total $C_{it}=\int d\mu$. If

$$Y_{it}(\omega)=j\omega\int\frac{d\mu(\tau)}{1+j\omega\tau},\qquad G_p=\mathrm{Re}\,Y_{it},$$

then

$$\int_{-\infty}^{\infty}\frac{G_p}{\omega}\,d\ln\omega=\frac{\pi}{2}\,C_{it}.$$

**Proof.** For one branch of unit capacitance, multiply numerator and denominator by $1-j\omega\tau$:

$$\frac{j\omega}{1+j\omega\tau}=\frac{j\omega+\omega^2\tau}{1+\omega^2\tau^2}.$$

The real part divided by $\omega$ is $\omega\tau/(1+\omega^2\tau^2)$. Put $x=\omega\tau$. At fixed $\tau$, $d\ln\omega=dx/x$, so

$$\int\frac{\omega\tau}{1+\omega^2\tau^2}\,d\ln\omega=\int_0^\infty\frac{dx}{1+x^2}=\frac{\pi}{2}.$$

The relaxation time has disappeared: changing $\tau$ slides the curve along the logarithmic axis without altering its shape.

For a general $\mu$, the real part may be taken under the integral, because $|j\omega/(1+j\omega\tau)|\le\omega$ and $\mu$ is finite. Hence

$$\int\frac{G_p}{\omega}\,d\ln\omega=\int d\ln\omega\int d\mu(\tau)\,\frac{\omega\tau}{1+\omega^2\tau^2}.$$

The integrand is non-negative, so Tonelli's theorem allows the order of integration to be exchanged. The inner integral is then $\pi/2$ for every $\tau$, and the outer one gives $C_{it}$. ∎

**Remark on the conditions.** A branch with $\tau=0$ is a pure capacitor. It has no loss, and the area does not count it. A dc leakage $G_0$ is not a Debye branch; between $\omega_1$ and $\omega_2$ it adds $\int G_0\,d\omega/\omega^2=G_0(1/\omega_1-1/\omega_2)$, which diverges as $\omega_1\to0$. The logarithm must be natural. Since $d\ln\omega=\ln10\;d\log_{10}\omega$, an area measured per decade equals $\pi C_{it}/(2\ln10)=0.682\,C_{it}$. The axis may carry $f=\omega/2\pi$, because $d\ln f=d\ln\omega$, but the ordinate must remain $G_p/\omega$.

**A case with long tails.** The Cole–Cole response $C/(1+\sqrt{s})$, with $s=j\omega\tau_0$, is covered by the theorem. To see this, use

$$\frac{p^2}{(1+p^2)(p^2+s)}=\frac{1}{1-s}\left[\frac1{1+p^2}-\frac{s}{p^2+s}\right].$$

Integrating over $0<p<\infty$ gives $\frac{\pi}{2}(1-\sqrt s)/(1-s)=\frac{\pi}{2}/(1+\sqrt s)$. With $r=p^2$ this becomes

$$\frac1{1+\sqrt s}=\frac1\pi\int_0^\infty\frac{dr}{\sqrt r\,(1+r)}\,\frac{1}{1+s/r},$$

a positive sum of Debye branches with $\tau=\tau_0/r$. Its mean relaxation time is infinite, since $\int r^{-3/2}dr$ diverges at small $r$, but its total capacitance is $C$. Numerical integration of the closed Cole–Cole form gives an area of $1.57079633\,C$, which is $\pi/2$ to the digits shown. A sum of 40 random RC branches gives the same ratio.

## Why interface traps are Debye branches

**Lemma 1.** Traps of density $N$ at one energy, exchanging electrons with the conduction band alone, form a Debye branch with

$$C=\frac{q^2N}{kT}f_0(1-f_0),\qquad \tau_E=\frac{f_0}{c_nn_s}.$$

Here $f_0$ is the equilibrium occupancy, $n_s$ the equilibrium surface electron density and $c_n$ the capture coefficient.

**Proof.** Capture and emission give $\dot f=c_n[n(1-f)-n_1f]$, where $n$ is the instantaneous surface density. Equilibrium fixes the emission constant: $n_1=n_s(1-f_0)/f_0$. Electrons at the surface stay in equilibrium with the bulk, so a small change $\delta\psi$ of surface potential gives $n=n_s(1+u)$ with $u=q\,\delta\psi/kT$. To first order,

$$j\omega\,\delta f=c_n\left[n_s(1-f_0)u-(n_s+n_1)\delta f\right].$$

Since $n_s+n_1=n_s/f_0$, collecting $\delta f$ and multiplying by $f_0/(c_nn_s)$ yields

$$\delta f=\frac{f_0(1-f_0)\,u}{1+j\omega\tau_E}.$$

Electrons flowing from the bulk into the traps are a conventional current from the surface to the bulk, $I=j\omega qN\delta f$. It is positive in the direction of the potential drop $\delta\psi$. Dividing $I$ by $\delta\psi$ gives the stated branch. ∎

A time-domain solution of the rate equation for $f_0=0.3$, $\omega=1.7\,c_nn_s$ and an amplitude of $10^{-3}kT/q$ agrees with this response to a relative error of $3\times10^{-8}$.

**Lemma 2.** For $D_{it}$ and $c_n$ constant in energy, with $\tau=1/(c_nn_s)$,

$$\frac{G_p}{\omega}=qD_{it}\,\frac{\ln(1+\omega^2\tau^2)}{2\omega\tau},\qquad C_{it}=qD_{it}.$$

**Proof.** A density per joule multiplied by $q^2$ has the same value as the density per eV multiplied by $q$; the latter form is used here. The occupancy is $f=1/(1+e^{(E-E_F)/kT})$, with any trap degeneracy absorbed in the energy. It satisfies $f(1-f)\,dE/kT=-df$. Summing the branches of Lemma 1 over energy therefore gives

$$\frac{Y_{it}}{j\omega}=qD_{it}\int_0^1\frac{df}{1+j\omega\tau f}.$$

The loss is minus the imaginary part, $\int_0^1\omega\tau f\,df/(1+\omega^2\tau^2f^2)$, which integrates to the logarithm stated. The total capacitance is $qD_{it}\int_0^1df=qD_{it}$. ∎

At low frequency the loss tends to $qD_{it}\,\omega\tau/2$; at high frequency it falls as $qD_{it}\ln(\omega\tau)/(\omega\tau)$. Its maximum is $0.402\,qD_{it}$, at $\omega\tau=1.98$. By the theorem its area is $(\pi/2)qD_{it}$.

**Remark on energy dependence.** If $D_{it}$ varies with energy and the surface potential is uniform, the area measures

$$\frac{C_{it}}{q}=\int D_{it}(E)\,\frac{f(1-f)}{kT}\,dE,$$

an average over a few $kT$ around the Fermi level. Take $D_{it}=D_F\,e^{(E-E_F)/E_0}$ and $a=kT/E_0<1$. Since $e^{(E-E_F)/kT}=(1-f)/f$,

$$\frac{C_{it}}{qD_F}=\int_0^1 f^{-a}(1-f)^a\,df=\Gamma(1-a)\Gamma(1+a)=\frac{\pi a}{\sin\pi a}.$$

For $E_0=0.1$ eV at 300 K the ratio is 1.12. The area is then 12 % larger than the density at the Fermi level would give, although the theorem holds without error. If the surface potential fluctuates, the local Fermi level moves through the trap distribution as well. For trap branches in parallel, a Gaussian spread of $\sigma$ in electron energy multiplies the ratio by the mean of $e^{\delta E/E_0}$, which is $e^{\sigma^2/(2E_0^2)}$. With the 52 meV used below, the area is 28 % larger than the density at the mean Fermi level would give.

## The example at full bandwidth

The capacitor has 50 nm of SiO₂ on n-type 4H-SiC with $10^{16}$ donors per cm³, at 300 K. The surface Fermi level lies 0.35 eV below the conduction band. The capture cross-section is $10^{-16}$ cm² and $D_{it}=10^{12}$ cm⁻² eV⁻¹. With $N_C=1.83\times10^{19}$ cm⁻³ and $kT=0.02585$ eV,

$$n_s=N_Ce^{-0.35/0.02585}=2.42\times10^{13}\ \text{cm}^{-3}.$$

The thermal speed is $1.72\times10^7$ cm/s, so $c_n=1.72\times10^{-9}$ cm³/s and $\tau=1/(c_nn_s)=2.4\times10^{-5}$ s. The trap capacitance is $C_{it}=qD_{it}=1.602\times10^{-7}$ F/cm².

Fixed charge makes the surface potential vary from place to place. Let it be Gaussian with standard deviation 52 mV, or $2.01\,kT/q$. Where the potential is higher by $vkT/q$, $n_s$ is multiplied by $e^v$ and $\tau$ by $e^{-v}$. For patches whose trap branches add in parallel, the total loss is an average of copies of one curve shifted along $\ln\omega$. The copies have equal maxima at different frequencies, so their average stays below that maximum and the peak falls; each shifted copy keeps its area, so the average keeps it too.

The peak drops from 0.402 to $0.236\,C_{it}$ and now lies at 16 kHz. Dividing its height by the factor 0.402 for a uniform surface gives

$$\frac{0.2362}{0.4024}\times10^{12}=5.9\times10^{11}\ \text{cm}^{-2}\,\text{eV}^{-1}.$$

The full area is $2.517\times10^{-7}$ F/cm². Dividing by $\pi q/2$ returns $1.00\times10^{12}$ cm⁻² eV⁻¹, with no knowledge of the fluctuation width.

## A finite frequency range

**Proposition 1.** Between $\omega_1$ and $\omega_2$, a branch with relaxation time $\tau$ contributes the fraction

$$W(\tau)=\frac2\pi\left[\arctan(\omega_2\tau)-\arctan(\omega_1\tau)\right]$$

of its full area. For a non-zero distribution obeying the theorem, a finite range therefore underestimates $C_{it}$.

**Proof.** Integrate $dx/(1+x^2)$ from $\omega_1\tau$ to $\omega_2\tau$ and divide by $\pi/2$. For $0<\omega_1<\omega_2<\infty$ the result lies strictly between 0 and 1, and so does its average over $\mu$. ∎

The condition $dW/d\tau=0$ reads $\omega_2(1+\omega_1^2\tau^2)=\omega_1(1+\omega_2^2\tau^2)$, or $\tau=1/\sqrt{\omega_1\omega_2}$. For 1 kHz to 1 MHz this best-captured time is $5.0\times10^{-6}$ s. In the example the averaged share is 0.788, which gives $7.9\times10^{11}$ cm⁻² eV⁻¹.

This can be checked by hand. At 1, 10, 100 and 1000 kHz, $G_p/\omega$ is 2.11, 3.72, 2.97 and 1.16, in units of $10^{-8}$ F/cm². The trapezoidal rule with step $\ln10$ gives

$$2.303\left(\frac{2.11}{2}+3.72+2.97+\frac{1.16}{2}\right)10^{-8}=1.92\times10^{-7}\ \text{F/cm}^2,$$

or $7.6\times10^{11}$ cm⁻² eV⁻¹, 3 % below the finely sampled window value.

The share depends on where the relaxation times lie. With the other settings fixed, a tenfold larger cross-section gives 0.72 and a tenfold smaller one 0.57. Both are below 0.79, because the original distribution is better centred. Its geometric mean time is $\tau/e=8.8\times10^{-6}$ s, since $\int_0^1\ln f\,df=-1$ and the Gaussian has zero mean. That is within a factor of two of the best-captured time; the two changes move it to factors of about 6 below and 18 above.

At 450 K, with the same Fermi-level depth, cross-section and 52 mV fluctuation, $\tau$ falls to $1.2\times10^{-7}$ s and the share to 0.28. The full area still represents $10^{12}$ cm⁻² eV⁻¹, but most of it lies outside the range.

## Patches behind the oxide

The parallel sum used above treats the trap branches as directly accessible. In a capacitor each surface patch has its own part of the oxide in series, and the measurement sees the sum. Removing one common $C_{ox}$ does not in general recover the average trap admittance. The area nevertheless obeys an identity.

**Proposition 2.** Let patch $i$, with area fraction $a_i$, have $C_i(s)=C_{s,i}+\int d\mu_i/(1+s\tau)$, where $s=j\omega$, $C_{s,i}>0$, each $\mu_i$ satisfies the conditions of the theorem, and the number of patches is finite. Define

$$C_m=\sum_i a_i\frac{C_{ox}C_i}{C_{ox}+C_i},\qquad C_p=\frac{C_{ox}C_m}{C_{ox}-C_m}.$$

With $G_p/\omega=-\mathrm{Im}\,C_p(j\omega)$,

$$\int\frac{G_p}{\omega}\,d\ln\omega=\frac\pi2\left[C_p(0)-C_p(\infty)\right].$$

**Proof.** For $\mathrm{Re}\,s\ge0$, $1/(1+s\tau)$ has non-negative real part, so $\mathrm{Re}(C_{ox}+C_i)>0$. Also

$$C_{ox}-C_m=C_{ox}\sum_i a_i\frac{C_{ox}}{C_{ox}+C_i}.$$

The reciprocal of a number with positive real part has positive real part, so this sum cannot vanish. Thus $C_p$ is analytic for $\mathrm{Re}\,s>0$ and continuous on the imaginary axis. Because $|1/(1+s\tau)|$ is at most 1 and at most $1/(|s|\tau)$, dominated convergence gives the limits $C_i(0)=C_{s,i}+C_{it,i}$ and $C_i(\infty)=C_{s,i}$, approached from any direction in the right half-plane. The sum over patches stays non-zero in both limits, so $C_p$ has limits too.

Integrate $C_p(s)/s$ upward along the imaginary axis, passing $s=0$ on a small semicircle to the right, and return on a large semicircle in the right half-plane. Cauchy's theorem makes the total zero. The small arc turns by $+\pi$ and gives $j\pi C_p(0)$; the large one turns by $-\pi$ and gives $-j\pi C_p(\infty)$. On the axis $ds/s=d\omega/\omega$, and $C_p(-j\omega)=C_p(j\omega)^*$, so the two halves combine to

$$2j\int_0^\infty\mathrm{Im}\,C_p\,\frac{d\omega}{\omega}+j\pi\left[C_p(0)-C_p(\infty)\right]=0.$$

Dividing by $-2j$ and rearranging gives the result. ∎

If all patches share the same $C_s$ and $C_{it}$, then $C_p(0)=C_s+C_{it}$ and $C_p(\infty)=C_s$, however different their relaxation times. The area is again $(\pi/2)C_{it}$. When $C_s$ also varies with the local potential, the example gives a value 0.7 % too high. The other two readings move more: the peak gives $6.3\times10^{11}$ instead of $5.9\times10^{11}$ cm⁻² eV⁻¹, and the range from 1 kHz to 1 MHz gives $7.7\times10^{11}$ instead of $7.9\times10^{11}$. Much of this comes from the separate oxide paths alone: with equal $C_s$ in all patches the peak gives $6.1\times10^{11}$ and the range already gives $7.7\times10^{11}$. These values use $C_s$ from Poisson's equation with uniform, fully ionized donors, Boltzmann electrons and no holes. Let $\psi$ be the local surface potential measured from the bulk, and let $v$ now stand for $q\psi/kT$. The first integral of Poisson's equation is $F^2=(2kTN_d/\epsilon_s)(e^v-v-1)$ for the surface field $F$, and differentiating gives $C_s=\epsilon_s|dF/d\psi|=qN_d|e^v-1|/|F|$. At $v=0$ this is to be read as its limit, $q\sqrt{\epsilon_sN_d/kT}$.

The same contour argument applies to $C_m$ itself. The area under the raw $G_m/\omega$ is therefore $(\pi/2)(C_{LF}-C_{HF})$, with the measured low- and high-frequency capacitances. Here that difference is $5.35\times10^{-8}-3.60\times10^{-8}=1.75\times10^{-8}$ F/cm², or 11 % of $C_{it}$. The oxide correction must come before the area is used as a trap count.

## Comparison with real capacitors

The parameters are rough illustrative values for thermally oxidized 4H-SiC. The trap density is high for a nitrided interface at this depth, and capture cross-sections are especially uncertain. Nitrided interfaces are also reported to carry very fast states that respond above 1 MHz; a single constant cross-section does not describe them, so the share 0.79 belongs to this model and not to such devices in general. Besides the energy dependence of $D_{it}$ discussed above, a large neglected effect comes from traps that lie in the oxide instead of at the interface. An oxide trap at depth $x$ exchanges electrons by tunnelling, with its relaxation time multiplied in a square-barrier estimate by $e^{2\kappa x}$. For a 3.05 eV barrier and a mass of $0.42\,m_e$, $1/(2\kappa)=0.086$ nm. A rough density $N_{ox}=10^{19}$ cm⁻³ eV⁻¹ then adds $N_{ox}\int\overline W\,dx=2.6\times10^{11}$ cm⁻² eV⁻¹ to the window result, where $\overline W$ is the share averaged over occupancy and fluctuations at each depth. The sum, $1.05\times10^{12}$, is close to the interface density by accident: missing interface traps are replaced by oxide traps. Extending the range downward would not isolate the interface, since each further decade reaches about $\ln10/(2\kappa)=0.2$ nm deeper.

The following effects are smaller at 300 K. An uncorrected series resistance of 5 mΩ cm² changes the window area by 0.13 %; the change grows in proportion to the resistance, to about 1.3 % at 50 mΩ cm². Hole emission, estimated with the electron capture coefficient and band density, takes about $10^{38}$ s, so hole exchange is negligible in the dark. Even three standard deviations above the mean potential, $n_s/N_C$ is $5.5\times10^{-4}$, so Boltzmann statistics suffice. Mass anisotropy changes thermal speeds by at most a factor of 1.4 between axes, which shifts $\tau$ far less than the tenfold changes considered above. The depletion charge alone produces an oxide field of 0.05 MV/cm, far below breakdown, which is roughly 10 MV/cm. The program contains the remaining inputs, and its output lists intermediate values.

## Calculated quantities

```
Rate equation vs Debye branch, relative error: 2.6e-08
Area / total C, 40 random RC branches: 1.57079633
Area / total C, Cole-Cole exponent 0.5: 1.57079633
pi/2: 1.57079633; factor per decade: 0.68219
Temperature: 300 K; kT: 0.02585 eV
Oxide thickness: 50 nm; donors: 1.0e+16 cm^-3
Relative permittivity, oxide and SiC: 3.9, 9.7
Surface E_C - E_F: 0.35 eV; input D_it: 1.00e+12 cm^-2 eV^-1
Capture cross-section: 1.0e-16 cm^2
Density-of-states mass per valley: 0.390 m_e; valleys: 3
N_C: 1.834e+19 cm^-3; thermal speed: 1.723e+07 cm/s
Surface electron density: 2.419e+13 cm^-3; tau: 2.399e-05 s
Mean band bending: -0.1557 V
Potential fluctuation: 52 mV = 2.011 kT/q
C_ox: 6.9063e-08 F/cm^2; mean-bias C_s: 7.2586e-08 F/cm^2
C_it = q D_it: 1.6022e-07 F/cm^2
Gp/w with fluctuations at 1e+03 Hz: 2.1089e-08 F/cm^2
Gp/w with fluctuations at 1e+04 Hz: 3.7199e-08 F/cm^2
Gp/w with fluctuations at 1e+05 Hz: 2.9655e-08 F/cm^2
Gp/w with fluctuations at 1e+06 Hz: 1.1634e-08 F/cm^2
Peak / C_it, no fluctuations: 0.4024 at w tau = 1.980
Peak / C_it, with fluctuations: 0.2362 at 1.615e+04 Hz
Full area with fluctuations: 2.5167e-07 F/cm^2
D_it from full area: 1.0000e+12 cm^-2 eV^-1
D_it from peak, fluctuations ignored: 5.870e+11 cm^-2 eV^-1
Window: 1e+03 to 1e+06 Hz; share of area: 0.7883
D_it from window area: 7.883e+11 cm^-2 eV^-1
Window share, cross-section x10: 0.7157; /10: 0.5684
At 450 K: tau 1.170e-07 s; window share 0.2782
Exponential D_it, E0 = 0.1 eV: total / q D_it(E_F) = 1.1190
Equal C_s patches: recovered / true C_it = 1.0000000
Unequal C_s patches: recovered / true C_it = 1.0066
Measured C_LF: 5.3452e-08 F/cm^2; C_HF: 3.6000e-08 F/cm^2
Raw Gm area / (pi/2): 1.7452e-08 F/cm^2 = 0.1089 C_it
Series resistance 5 mohm cm^2: window area changes by 0.127 %
Oxide traps: 1e+19 cm^-3 eV^-1; barrier 3.05 eV; mass 0.42 m_e
Tunnelling length 1/(2 kappa): 0.0862 nm
Apparent D_it added by oxide traps in window: 2.58e+11 cm^-2 eV^-1
Hole emission time, log10(time / 1 s): 38
Degeneracy measure n_s/N_C: 1.3e-06; at +3 sigma: 5.5e-04
Speed ratio, lightest to heaviest mass axis: 1.368
Oxide field from depletion charge alone: 0.0548 MV/cm
```
